**Equilibrium density from a shifted contour with Matsubara residues**

The program tests that the density −(1/π)∫ f Im G dE, plus any bound states above the energy where the line starts, equals a line integral of G f above the real axis plus 2kT Re Σ G(z_n) over the enclosed poles z_n = μ + i(2n+1)πkT. Here G is the retarded Green function of an open chain, f the Fermi function, and u = √z the variable in which the nodes are evenly spaced. It asserts site-by-site agreement with diagonalization of a long closed chain for zero to four enclosed poles. It also asserts the predicted error laws, in which the distance to the nearest singularity sets the convergence rate. For 2 nm barriers the first trial counts that give an error below 10⁻⁶ electrons are 13,862 nodes on the axis and 31 on the line; the smallest sufficient counts are somewhat lower. Without barriers the axis takes 16 nodes and the line 31, so the line is not always the cheaper choice. It gains when the integrand in u, 2uGf, has a pole close to the real u axis with a residue that is not negligible; an occupied narrow resonance is one source of such a pole. Further assertions cover a bound state that a low line misses and the resonances lost when the spectral function is shifted instead of G. The last lines size neglected effects from rough silicon-like inputs; scattering could remove most of the gain.

## Program and output

```python
"""
Result under test: the equilibrium electron density of an open channel,
    n_j = -(1/pi) Int dE f(E) Im G_jj(E + i0)  (+ bound states),
equals a line integral of G f above the real axis plus 2 kT Re Sum G_jj(z_n)
over the enclosed Matsubara poles z_n = mu + i (2n+1) pi kT, if
the line starts below every bound state.  The line needs
fewer nodes than the axis when occupied resonances are narrow on the thermal scale.

Symbols: z = u^2 complex energy (eV), u = s + i*eta (eV^0.5), eta line height,
f Fermi function, t hopping, V site potential, G retarded Green function.
Numbers are per spin and valley unless a label says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

q = sc.e
kT = sc.k * 300.0 / q
mu = 0.05
mass = 0.2
spacing = 0.25                      # nm
well_nm, barrier_eV = 8.0, 0.30
hop = sc.hbar**2 / (2 * mass * sc.m_e * (spacing * 1e-9)**2) / q
tolerance = 1e-6                    # electrons, for node counts
n_well = round(well_nm / spacing)


def fermi(z, level=mu):
    return 1.0 / (np.exp((z - level) / kT) + 1.0)


def make_device(barrier_nm, height=barrier_eV, floor=0.0):
    nb = round(barrier_nm / spacing)
    wall = np.full(nb, height)
    V = np.concatenate([wall, np.full(n_well, floor), wall])
    return V, slice(nb, nb + n_well)


def contact_self_energy(u):
    return -hop * np.exp(2j * np.arcsin(u / (2 * np.sqrt(hop))))


def green_diagonal(u, V):
    """Diagonal of G at z = u^2, continued through the real axis in u."""
    u = np.atleast_1d(np.asarray(u, dtype=complex))
    z, n = u * u, len(V)
    left = np.empty((n, len(u)), complex)
    right = np.empty_like(left)
    left[0] = right[-1] = contact_self_energy(u)
    for j in range(n - 1):
        left[j + 1] = hop**2 / (z - 2 * hop - V[j] - left[j])
        k = n - 1 - j
        right[k - 1] = hop**2 / (z - 2 * hop - V[k] - right[k])
    return 1.0 / (z[None, :] - 2 * hop - V[:, None] - left - right)


def matsubara_u(count):
    return np.sqrt(mu + 1j * (2 * np.arange(count) + 1) * np.pi * kT)


def line_geometry(poles):
    """Height of a line above the given number of poles; distance to nearest."""
    levels = np.concatenate([[0.0], matsubara_u(poles + 1).imag])
    low, high = levels[poles], levels[poles + 1]
    return (low + high) / 2, (high - low) / 2


def line_end(eta):
    return np.sqrt(mu + eta**2 + 34 * kT)


def density_parts(V, nodes, eta=0.0, poles=0):
    """Line integral by an evenly spaced midpoint rule, and residue part."""
    h = line_end(eta) / nodes
    line = np.zeros(len(V))
    for start in range(0, nodes, 4096):
        k = np.arange(start, min(start + 4096, nodes))
        u = (k + 0.5) * h + 1j * eta
        line -= (green_diagonal(u, V) @ (h * fermi(u * u) * 2 * u)).imag / np.pi
    residue = np.zeros(len(V))
    if poles:
        residue = 2 * kT * green_diagonal(matsubara_u(poles), V).real.sum(axis=1)
    return line, residue


def density(V, nodes, eta=0.0, poles=0):
    return sum(density_parts(V, nodes, eta, poles))


def closed_chain(V, t=hop, lead=250, level=mu):
    """Reference from the definition: eigenstates of a long closed chain."""
    full = np.concatenate([np.zeros(lead), V, np.zeros(lead)])
    energy, psi = eigh_tridiagonal(2 * t + full, np.full(len(full) - 1, -t))
    weight = psi[lead:lead + len(V)]**2
    occupation = 1.0 / (np.exp(np.minimum((energy - level) / kT, 600)) + 1.0)
    return weight @ occupation, energy, weight


def lowest_resonance(V):
    """Complex root of 1/G at a mid-well site, below the real u axis."""
    e0 = eigh_tridiagonal(2 * hop + V, np.full(len(V) - 1, -hop),
                          eigvals_only=True)[0]
    u, step, mid = complex(np.sqrt(e0)), 1e-6, len(V) // 2
    for _ in range(60):
        g = 1.0 / green_diagonal([u - step, u, u + step], V)[mid]
        change = g[1] * 2 * step / (g[2] - g[0])
        u -= change
        if abs(change) < 1e-13:
            break
    assert abs(change) < 1e-10 and u.imag < 0
    return u


def nodes_needed(V, well, exact, eta=0.0, poles=0):
    nodes = 6
    while nodes < 600000:
        if all(abs(density(V, nodes + k, eta, poles)[well].sum() - exact)
               < tolerance for k in range(3)):
            return nodes
        nodes = int(1.2 * nodes) + 1
    raise AssertionError("no convergence")


def scaled_error(V, well, exact, eta, poles, distance, exponent):
    """Largest error times exp(+2 pi d/h) over neighbouring node counts."""
    rate = 2 * np.pi * distance / line_end(eta)
    first = int(exponent / rate)
    return max(abs(density(V, n, eta, poles)[well].sum() - exact)
               * np.exp(rate * n) for n in range(first, first + 12))


V, well = make_device(2.0)
profile, _, _ = closed_chain(V)
exact = profile[well].sum()

# Dense inversion checks the recursion and the equal source and drain shares.
u_test = np.sqrt(0.03)
sigma = contact_self_energy(u_test + 0j)
H = np.diag(2 * hop + V + 0j) - hop * (np.eye(len(V), k=1) + np.eye(len(V), k=-1))
H[0, 0] += sigma
H[-1, -1] += sigma
G_dense = np.linalg.inv(u_test**2 * np.eye(len(V)) - H)
assert np.allclose(np.diag(G_dense), green_diagonal(u_test, V)[:, 0], rtol=1e-7)
source_share = (-2 * sigma.imag * abs(G_dense[:, 0])**2)[well].sum()
assert np.isclose(source_share, -np.diag(G_dense).imag[well].sum(), rtol=1e-7)

# The identity holds site by site for any number of enclosed poles.
worst = 0.0
for p in range(5):
    eta_p, _ = line_geometry(p)
    worst = max(worst, abs(density(V, 400, eta_p, p) - profile).max())
assert worst < 1e-10

eta, d_line = line_geometry(1)
line_part, residue_part = [x[well].sum() for x in density_parts(V, 400, eta, 1)]
assert abs(residue_part) > 1e-2

# Error laws on the axis and on the line.
pole = lowest_resonance(V)
E_res, width, d_axis = (pole**2).real, -2 * (pole**2).imag, -pole.imag
assert abs(d_axis / (width / (4 * np.sqrt(E_res))) - 1) < 0.01
axis_amp = [scaled_error(V, well, exact, 0.0, 0, d_axis, x) for x in (5, 12)]
axis_law = 2 * fermi(E_res)
assert all(0.8 < a / axis_law < 1.1 for a in axis_amp)
trace = green_diagonal(matsubara_u(2), V)[well].sum(axis=0)
line_law = 2 * kT * abs(trace).sum()
line_amp = [scaled_error(V, well, exact, eta, 1, d_line, x) for x in (8, 18)]
assert all(0.5 < a / line_law < 1.1 for a in line_amp)

# Narrower resonances: axis nodes grow as 1/distance, line nodes do not.
rows = []
for b in (1.0, 2.0, 3.0):
    Vb, wb = make_device(b)
    ref = closed_chain(Vb)[0][wb].sum()
    ub = lowest_resonance(Vb)
    rows.append((b, -2e3 * (ub**2).imag, -ub.imag,
                 nodes_needed(Vb, wb, ref), nodes_needed(Vb, wb, ref, eta, 1)))
products = [r[2] * r[3] for r in rows]
assert max(products) / min(products) < 1.5
line_nodes = [r[4] for r in rows]
assert max(line_nodes) / min(line_nodes) < 1.5
assert rows[1][3] > 50 * rows[1][4]

# Number of enclosed poles, and the control without barriers.
by_poles = []
for p in range(4):
    eta_p, d_p = line_geometry(p)
    by_poles.append((p, eta_p, d_p, nodes_needed(V, well, exact, eta_p, p)))
assert by_poles[3][3] > by_poles[1][3]
assert by_poles[0][3] < rows[1][3] / 50
V_flat, _ = make_device(2.0, height=0.0)
flat = closed_chain(V_flat)[0][well].sum()
flat_axis = nodes_needed(V_flat, well, flat)
flat_line = nodes_needed(V_flat, well, flat, eta, 1)
assert flat_axis <= flat_line

# A bound state below the contact band edge.
V_bound, _ = make_device(2.0, floor=-0.04)
n_bound, energies, weights = closed_chain(V_bound)
assert (energies < 0).sum() == 1
E_b = energies[0]
bound_part = fermi(E_b) * weights[well, 0].sum()
total_b = n_bound[well].sum()
axis_b = density(V_bound, 40000)[well].sum()
eta_low, _ = line_geometry(0)
low_b = density(V_bound, 400, eta_low, 0)[well].sum()
high_b = density(V_bound, 400, eta, 1)[well].sum()
assert eta_low**2 < -E_b < eta**2
assert abs(high_b - total_b) < 1e-9
assert abs(axis_b + bound_part - total_b) < 1e-7
assert abs(low_b + bound_part - total_b) < 1e-7

# Shifting the spectral function (retarded minus advanced) loses resonances.
h = line_end(eta_low) / 4000
u = (np.arange(4000) + 0.5) * h + 1j * eta_low
spectral = 1j * (green_diagonal(u, V) - green_diagonal(-u, V))[well].sum(axis=0)
wrong = (spectral * fermi(u * u) * 2 * u).sum().real * h / (2 * np.pi)
assert exact - wrong > 0.5

# Sizes of neglected effects; rough silicon-like inputs.
mobility, heavy, side_nm, alpha, oxide_nm = 200.0, 0.9, 3.0, 0.5, 1.0
scatter = sc.hbar / (mass * sc.m_e * mobility * 1e-4)       # hbar/tau in eV
d_scatter = -np.sqrt(E_res - 0.5j * scatter).imag
box = sc.hbar**2 * np.pi**2 / (2 * sc.m_e * (side_nm * 1e-9)**2) / q
subband_gap = 3 * box / heavy
n_second = closed_chain(V, level=mu - subband_gap)[0][well].sum()
mass_factor = 1 + 2 * alpha * box * (1 / mass + 1 / heavy)
n_heavier = closed_chain(V, t=hop / mass_factor)[0][well].sum()
fine = closed_chain(np.repeat(V, 2), t=4 * hop, lead=500)[0]
n_fine = fine[2 * well.start:2 * well.stop].sum()
electrons = 8 * exact                                       # 2 spins, 4 valleys
radius, eps_ox = side_nm / 2, 3.9 * sc.epsilon_0
cap = 2 * np.pi * eps_ox * well_nm * 1e-9 / np.log(1 + oxide_nm / radius)
field = electrons * q / (2 * np.pi * radius * well_nm * 1e-18 * eps_ox) / 1e8

print(f"Inputs: mass {mass} m0, site spacing {spacing} nm, hopping {hop:.4f} eV")
print(f"Inputs: well {well_nm} nm, barriers {barrier_eV} eV and 2.0 nm thick")
print(f"Inputs: mu {mu} eV, T 300 K, kT {kT:.6f} eV, pi kT {np.pi*kT:.5f} eV")
print(f"Lowest resonance: energy {E_res:.6f} eV, full width {width*1e3:.5f} meV")
print(f"Fermi occupation at resonance: {fermi(E_res):.5f}")
print(f"Distance d on axis: {d_axis:.4e} eV^0.5")
print(f"Line above 1 pole: eta {eta:.5f}, d {d_line:.5f} eV^0.5")
print(f"Line starts at energy {-eta**2:.5f} eV")
print(f"Well number, line part: {line_part:.10f} electrons")
print(f"Well number, residue part: {residue_part:.10f} electrons")
print(f"Well number, line + residue: {line_part+residue_part:.10f} electrons")
print(f"Well number, closed-chain diagonalization: {exact:.10f} electrons")
print(f"Largest site error, 0 to 4 enclosed poles: {worst:.1e} electrons")
for n in (40, 400):
    ea = abs(density(V, n)[well].sum() - exact)
    el = abs(density(V, n, eta, 1)[well].sum() - exact)
    print(f"Error with {n} nodes: axis {ea:.1e}, line {el:.1e} electrons")
print(f"Axis error amplitude: law {axis_law:.3f}, "
      f"found {axis_amp[0]:.3f} and {axis_amp[1]:.3f} electrons")
print(f"Line error amplitude: bound {line_law:.3f}, "
      f"found {line_amp[0]:.3f} and {line_amp[1]:.3f} electrons")
print(f"Node counts below are for an error under {tolerance:.0e} electrons")
for b, w, d, na, nl in rows:
    print(f"Barrier {b} nm: width {w:.5f} meV, d {d:.3e} eV^0.5, "
          f"axis nodes {na}, line nodes {nl}")
print(f"Node ratio axis/line, 2 nm barriers: {rows[1][3]/rows[1][4]:.0f}")
for p, e, d, n in by_poles:
    print(f"Enclosed poles {p}: eta {e:.4f}, d {d:.4f} eV^0.5, line nodes {n}")
print(f"No barriers: axis nodes {flat_axis}, line nodes {flat_line}")
print(f"Well floor -0.04 eV: bound state at {E_b:.5f} eV")
print(f"  total {total_b:.7f}, bound part {bound_part:.7f} electrons")
print(f"  axis integral {axis_b:.7f}, high line + residue {high_b:.7f} electrons")
print(f"  low line, starting at {-eta_low**2:.5f} eV: {low_b:.7f} electrons")
print(f"Shifted spectral function gives {wrong:.5f}, "
      f"loses {exact-wrong:.5f} electrons")
print(f"Rough inputs: mobility {mobility:.0f} cm2/Vs, wire side {side_nm} nm")
print(f"Rough inputs: heavy mass {heavy} m0, nonparabolicity {alpha} /eV, "
      f"oxide {oxide_nm} nm")
print(f"Scattering width hbar/tau: {scatter*1e3:.1f} meV")
print(f"Axis distance of the lowest resonance only, with that width: {d_scatter:.4f} eV^0.5 (estimate)")
print(f"Next lateral subband, parabolic bands: {subband_gap*1e3:.0f} meV higher, "
      f"adds {n_second:.4f} electrons")
print(f"First-order nonparabolic mass factor {mass_factor:.3f}: "
      f"number becomes {n_heavier:.4f} electrons")
print(f"Half the site spacing: number becomes {n_fine:.4f} electrons")
print(f"All spins and 4 valleys: {electrons:.3f} electrons in the well")
print(f"One-electron charging energy e^2/C, oxide alone: {q/cap*1e3:.0f} meV")
print(f"Voltage drop across the oxide alone for that charge: {electrons*q/cap:.3f} V")
print(f"Oxide field at the wire surface: {field:.2f} MV/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: mass 0.2 m0, site spacing 0.25 nm, hopping 3.0480 eV
Inputs: well 8.0 nm, barriers 0.3 eV and 2.0 nm thick
Inputs: mu 0.05 eV, T 300 K, kT 0.025852 eV, pi kT 0.08122 eV
Lowest resonance: energy 0.020170 eV, full width 0.10595 meV
Fermi occupation at resonance: 0.76022
Distance d on axis: 1.8650e-04 eV^0.5
Line above 1 pole: eta 0.23292, d 0.08230 eV^0.5
Line starts at energy -0.05425 eV
Well number, line part: 1.8810816198 electrons
Well number, residue part: -0.8944755813 electrons
Well number, line + residue: 0.9866060385 electrons
Well number, closed-chain diagonalization: 0.9866060385 electrons
Largest site error, 0 to 4 enclosed poles: 5.0e-16 electrons
Error with 40 nodes: axis 8.8e-01, line 1.6e-10 electrons
Error with 400 nodes: axis 5.9e-01, line 8.0e-15 electrons
Axis error amplitude: law 1.520, found 1.513 and 1.502 electrons
Line error amplitude: bound 2.580, found 2.540 and 2.351 electrons
Node counts below are for an error under 1e-06 electrons
Barrier 1.0 nm: width 1.22820 meV, d 2.214e-03 eV^0.5, axis nodes 1077, line nodes 31
Barrier 2.0 nm: width 0.10595 meV, d 1.865e-04 eV^0.5, axis nodes 13862, line nodes 31
Barrier 3.0 nm: width 0.00945 meV, d 1.660e-05 eV^0.5, axis nodes 148343, line nodes 31
Node ratio axis/line, 2 nm barriers: 447
Enclosed poles 0: eta 0.0753, d 0.0753 eV^0.5, line nodes 31
Enclosed poles 1: eta 0.2329, d 0.0823 eV^0.5, line nodes 31
Enclosed poles 2: eta 0.3695, d 0.0543 eV^0.5, line nodes 46
Enclosed poles 3: eta 0.4670, d 0.0432 eV^0.5, line nodes 56
No barriers: axis nodes 16, line nodes 31
Well floor -0.04 eV: bound state at -0.01936 eV
  total 1.5097508, bound part 0.9260808 electrons
  axis integral 0.5836701, high line + residue 1.5097508 electrons
  low line, starting at -0.00567 eV: 0.5836701 electrons
Shifted spectral function gives -0.00134, loses 0.98795 electrons
Rough inputs: mobility 200 cm2/Vs, wire side 3.0 nm
Rough inputs: heavy mass 0.9 m0, nonparabolicity 0.5 /eV, oxide 1.0 nm
Scattering width hbar/tau: 28.9 meV
Axis distance of the lowest resonance only, with that width: 0.0482 eV^0.5 (estimate)
Next lateral subband, parabolic bands: 139 meV higher, adds 0.0155 electrons
First-order nonparabolic mass factor 1.255: number becomes 1.1348 electrons
Half the site spacing: number becomes 0.9835 electrons
All spins and 4 valleys: 7.893 electrons in the well
One-electron charging energy e^2/C, oxide alone: 47 meV
Voltage drop across the oxide alone for that charge: 0.372 V
Oxide field at the wire surface: 4.86 MV/cm
ALL CHECKS PASSED
```
